# Relative lattice rotation across a coherent 90-degree twin wall: a numerical check

```python
# Result under test: two orthorhombic variants that exchange the in-plane axes
# a (short) and b (long) and share the third axis meet on a coherent,
# stress-free wall only if one is turned, beyond exact axis exchange, by
#     phi = 2*arctan(b/a) - 90 degrees   (or by -phi for the other diagonal),
# up to a half turn, which maps the lattice onto itself.
# Variant 1 maps a square parent by diag(a, b), variant 2 by diag(b, a).
# Lengths are in angstrom unless a name says otherwise; angles in radians.
import numpy as np
from scipy.optimize import brentq
from scipy.constants import e as elementary_charge


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def coherent_rotations(short, long):
    """Rotations that give some parent vector the same image in both variants."""
    def mismatch_det(angle):
        m = rotation(angle) @ np.diag([long, short]) - np.diag([short, long])
        return m[0, 0] * m[1, 1] - m[0, 1] * m[1, 0]
    grid = np.linspace(-np.pi, np.pi, 721)
    values = [mismatch_det(g) for g in grid]
    return [brentq(mismatch_det, grid[i], grid[i + 1], xtol=1e-14)
            for i in range(len(grid) - 1) if values[i] * values[i + 1] < 0]


a, b = 5.00, 5.10
theta = np.arctan2(b, a)
phi = 2 * theta - np.pi / 2

# The search over all rotations must give exactly the two derived ones.
for short, long in [(a, b), (4.0, 5.0), (3.0, 5.5)]:
    roots = coherent_rotations(short, long)
    derived = 2 * np.arctan(long / short) - np.pi / 2
    assert len(roots) == 2
    assert np.allclose(sorted(roots), [-derived, derived], atol=1e-10)
    assert abs(np.tan(max(roots) / 2) - (long - short) / (long + short)) < 1e-10
    assert abs(np.cos(max(roots)) - 2*short*long/(short**2 + long**2)) < 1e-10
phi_search = max(coherent_rotations(a, b))
assert abs(np.degrees(phi_search) - 1.13) < 0.005

# The common line found from the null vector must be a cell diagonal.
for root, diagonal in [(phi_search, [1, 1]), (-phi_search, [1, -1])]:
    mismatch = rotation(root) @ np.diag([b, a]) - np.diag([a, b])
    null_line = np.linalg.svd(mismatch)[2][-1]
    assert abs(abs(null_line @ np.array(diagonal)) / np.sqrt(2) - 1) < 1e-9

# The turned variant 2 must be the mirror image of variant 1 in the wall.
repeat = np.hypot(a, b)
tangent = np.array([a, b]) / repeat
mirror = 2 * np.outer(tangent, tangent) - np.eye(2)
turn = rotation(phi_search)
assert np.allclose(mirror @ [a, 0], turn @ [0, a], atol=1e-9)
assert np.allclose(mirror @ [0, b], turn @ [b, 0], atol=1e-9)
assert np.allclose(turn @ [b, a], [a, b], atol=1e-9)

# Small-difference approximation.
d = 2 * (b - a) / (a + b)
assert abs(d - phi_search) < 1e-5

# Head-to-tail polarization along the long axes: continuous normal component.
normal = np.array([b, -a]) / repeat
pol_1 = np.array([0.0, 1.0])
pol_2 = -(turn @ np.array([1.0, 0.0]))
assert abs(normal @ (pol_1 - pol_2)) < 1e-9
pol_angle = np.arccos(pol_1 @ pol_2)
assert abs(pol_angle - (np.pi / 2 + phi)) < 1e-9

# Gap at the end of a 10 nm wall if the extra rotation were left out.
wall_nm = 10.0
line_1 = np.array([a, b]) / repeat
line_2 = np.array([b, a]) / repeat
gap_nm = wall_nm * np.linalg.norm(line_1 - line_2)
assert abs(gap_nm - 2 * wall_nm * np.sin(phi_search / 2)) < 1e-9

# Changes of the rotation from neglected effects (rough inputs), if the long
# axes of both variants change alike and the field does not switch or move them.
axis_error = 0.01
field_mv_cm, piezo_pm_v = 3.0, 5.0
field_strain = field_mv_cm * 1e8 * piezo_pm_v * 1e-12
expansion_difference, temperature_rise = 5e-6, 100.0
thermal_strain = expansion_difference * temperature_rise
change_axis = max(coherent_rotations(a, b + axis_error)) - phi_search
change_field = max(coherent_rotations(a, b * (1 + field_strain))) - phi_search
change_heat = max(coherent_rotations(a, b * (1 + thermal_strain))) - phi_search

# "Clamped" here means that the relative rotation is held at zero and the wall
# on the diagonal; fixing only the mean shape does not do this. Minimize the mean
# elastic energy over strains e1 and e2 = e1 + jump * n n (plane strain).
shear_gpa, lame_gpa, third_axis = 80.0, 100.0, 5.25
free_1 = np.diag([-d / 2, d / 2])
free_2 = -free_1
n_clamped = np.array([1.0, -1.0]) / np.sqrt(2)


def elastic_strains(x):
    e1 = np.array([[x[0], x[2]], [x[2], x[1]]])
    e2 = e1 + x[3] * np.outer(n_clamped, n_clamped)
    return e1 - free_1, e2 - free_2


def energy_residuals(x):
    # The sum of squares is the mean energy density of equal volumes, in GPa.
    parts = []
    for strain in elastic_strains(x):
        parts.extend(np.sqrt(shear_gpa / 2) * strain.ravel())
        parts.append(np.sqrt(lame_gpa / 4) * np.trace(strain))
    return np.array(parts)


offset = energy_residuals(np.zeros(4))
matrix = np.column_stack([energy_residuals(v) - offset for v in np.eye(4)])
best = np.linalg.lstsq(matrix, -offset, rcond=None)[0]
energy_gpa = np.sum(energy_residuals(best) ** 2)
strain_1 = elastic_strains(best)[0]
stress_1 = 2 * shear_gpa * strain_1 + lame_gpa * np.trace(strain_1) * np.eye(2)
assert abs(best[3]) < 1e-10
assert np.allclose(strain_1, np.diag([d / 2, -d / 2]), atol=1e-10)
assert abs(energy_gpa - shear_gpa * d**2 / 2) < 1e-10
assert abs(abs(stress_1[1, 1]) - shear_gpa * d) < 1e-9
formula_volume = a * b * third_axis / 4
energy_mev = energy_gpa * 1e9 * formula_volume * 1e-30 / elementary_charge * 1e3

deg = np.degrees
print(f"short axis a: {a:.2f} angstrom")
print(f"long axis b: {b:.2f} angstrom")
print(f"axis ratio b/a: {b / a:.4f}")
print(f"diagonal angle in variant 1: {deg(theta):.4f} degrees")
print(f"diagonal angle in variant 2, unturned: {90 - deg(theta):.4f} degrees")
print(f"half rotation, theta - 45: {deg(theta) - 45:.4f} degrees")
print(f"relative rotation, formula: {deg(phi):.4f} degrees")
print(f"relative rotation, search: {deg(phi_search):.4f} degrees")
print(f"relative rotation: {phi_search:.5f} rad")
print(f"small-difference estimate d: {d:.5f} rad")
print(f"small-difference estimate: {deg(d):.4f} degrees")
print(f"repeat length along wall: {repeat:.3f} angstrom")
print(f"head-to-tail polarization turn: {deg(pol_angle):.2f} degrees")
print(f"wall length for gap estimate: {wall_nm:.0f} nm")
print(f"gap without extra rotation: {gap_nm:.3f} nm")
print(f"assumed long-axis error: {axis_error:.2f} angstrom")
print(f"rotation change from axis error: {deg(change_axis):.3f} degrees")
print(f"assumed field: {field_mv_cm:.0f} MV/cm")
print(f"assumed piezoelectric coefficient: {piezo_pm_v:.0f} pm/V")
print(f"field-induced strain: {100 * field_strain:.2f} percent")
print(f"rotation change from field: {deg(change_field):.3f} degrees")
print(f"assumed expansion difference: {expansion_difference:.1e} per K")
print(f"assumed temperature rise: {temperature_rise:.0f} K")
print(f"rotation change from heating: {deg(change_heat):.3f} degrees")
print(f"assumed shear modulus G: {shear_gpa:.0f} GPa")
print(f"assumed Lame constant: {lame_gpa:.0f} GPa")
print(f"assumed third axis: {third_axis:.2f} angstrom")
print(f"clamped elastic strain, size: {100 * abs(strain_1[1, 1]):.2f} percent")
print(f"clamped stress, size: {abs(stress_1[1, 1]):.2f} GPa")
print(f"clamped energy density: {1000 * energy_gpa:.1f} MJ/m3")
print(f"volume per HfO2 unit: {formula_volume:.2f} cubic angstrom")
print(f"clamped energy per HfO2 unit: {energy_mev:.2f} meV")
print("success")
```

Running it gives:

```
short axis a: 5.00 angstrom
long axis b: 5.10 angstrom
axis ratio b/a: 1.0200
diagonal angle in variant 1: 45.5673 degrees
diagonal angle in variant 2, unturned: 44.4327 degrees
half rotation, theta - 45: 0.5673 degrees
relative rotation, formula: 1.1345 degrees
relative rotation, search: 1.1345 degrees
relative rotation: 0.01980 rad
small-difference estimate d: 0.01980 rad
small-difference estimate: 1.1346 degrees
repeat length along wall: 7.142 angstrom
head-to-tail polarization turn: 91.13 degrees
wall length for gap estimate: 10 nm
gap without extra rotation: 0.198 nm
assumed long-axis error: 0.01 angstrom
rotation change from axis error: 0.112 degrees
assumed field: 3 MV/cm
assumed piezoelectric coefficient: 5 pm/V
field-induced strain: 0.15 percent
rotation change from field: 0.086 degrees
assumed expansion difference: 5.0e-06 per K
assumed temperature rise: 100 K
rotation change from heating: 0.029 degrees
assumed shear modulus G: 80 GPa
assumed Lame constant: 100 GPa
assumed third axis: 5.25 angstrom
clamped elastic strain, size: 0.99 percent
clamped stress, size: 1.58 GPa
clamped energy density: 15.7 MJ/m3
volume per HfO2 unit: 33.47 cubic angstrom
clamped energy per HfO2 unit: 3.28 meV
success
```
